# Mean Edge Shift from Noise on a Curved Lithographic Image: test program

```python
"""Mean shift of a noisy threshold edge.

Result under test: if I(x) + n(x) = T defines the edge and n is weak,
zero-mean, stationary noise of variance v, the mean edge moves from x0
(where I(x0) = T) by -v I''/(2 I'^3), derivatives taken at x0.
If v depends on x, the term v'/(2 I'^2) is added.
I, n and T are in units of the mean exposure; lengths are in nm.
Example image: I(x) = 1 + m cos(k x), x from the centre of a bright space.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

# Rough, round parameters in the regime of extreme-ultraviolet lithography
pitch = 32.0
half_space = 6.0
optical_modulation = 0.9
blur = 4.0
noise_std = 0.10
dose_mj_cm2 = 30.0
absorbed_fraction = 0.2
wavelength_nm = 13.5

k = 2 * np.pi / pitch
m = optical_modulation * np.exp(-(k * blur) ** 2 / 2)


def image(x):
    return 1 + m * np.cos(k * x)


def slope(x):
    return -m * k * np.sin(k * x)


def curvature(x):
    return -m * k**2 * np.cos(k * x)


def curvature_shift(x_edge, variance):
    return -variance * curvature(x_edge) / (2 * slope(x_edge) ** 3)


def variance_gradient_shift(x_edge, variance_gradient):
    return variance_gradient / (2 * slope(x_edge) ** 2)


def probability_shift(x_edge, std, follows_exposure=False):
    """Mean edge from the integral of P(I + n > T), Gaussian noise."""
    level = image(x_edge)

    def bright_probability(x):
        local_std = std * (np.sqrt(image(x) / level) if follows_exposure else 1)
        return norm.cdf((image(x) - level) / local_std)

    left = quad(bright_probability, 0, x_edge, epsabs=1e-12, limit=300)[0]
    right = quad(bright_probability, x_edge, pitch / 2,
                 epsabs=1e-12, limit=300)[0]
    return left + right - x_edge


x0 = half_space
threshold = image(x0)
I1, I2 = slope(x0), curvature(x0)
variance = noise_std**2

# Derivatives of the image, by finite differences
h = 1e-3
assert abs((image(x0 + h) - image(x0 - h)) / (2 * h) - I1) < 1e-7
assert abs((image(x0 + h) - 2 * threshold + image(x0 - h)) / h**2 - I2) < 1e-7

# One fixed noise path: the remainder after second order must scale as eps^3
def path(x):
    return np.cos(0.2 * x - 0.6)


path_value = path(x0)
path_slope = -0.2 * np.sin(0.2 * x0 - 0.6)


def path_remainder(eps):
    root = brentq(lambda x: image(x) + eps * path(x) - threshold,
                  x0 - 2, x0 + 2, xtol=1e-14, rtol=1e-14)
    first = -path_value / I1
    second = (-I2 * path_value**2 / (2 * I1**3)
              + path_value * path_slope / I1**2)
    return root - x0 - eps * first - eps**2 * second


remainder_ratio = path_remainder(0.004) / path_remainder(0.002)
assert abs(remainder_ratio - 8) < 0.5

# Random paths: exactly stationary Gaussian noise built from Fourier modes.
# With so few modes, the Gaussian correlation and its length are approximate.
rng = np.random.default_rng(20)
modes, samples = 10, 200000


def simulated_shift(std, correlation_length, follows_exposure=False):
    """Mean edge shift and its standard error from root finding."""
    quantiles = 0.5 + 0.5 * (np.arange(modes) + 0.5) / modes
    q = norm.ppf(quantiles) / correlation_length
    a = rng.standard_normal((modes, samples)) * std / np.sqrt(modes)
    b = rng.standard_normal((modes, samples)) * std / np.sqrt(modes)

    # Exactly one crossing between bright and dark centres (subset of paths)
    grid = np.linspace(0, pitch / 2, 65)
    subset = 20000
    noise_grid = (a[:, :subset].T @ np.cos(np.outer(q, grid))
                  + b[:, :subset].T @ np.sin(np.outer(q, grid)))
    if follows_exposure:
        noise_grid *= np.sqrt(image(grid) / threshold)
    bright = image(grid) + noise_grid > threshold
    assert np.all(np.sum(bright[:, 1:] != bright[:, :-1], axis=1) == 1)

    x = np.full(samples, x0)
    for iteration in range(8):
        s = np.zeros(samples)
        ds = np.zeros(samples)
        for j in range(modes):
            c, sn = np.cos(q[j] * x), np.sin(q[j] * x)
            s += a[j] * c + b[j] * sn
            ds += q[j] * (b[j] * c - a[j] * sn)
        if follows_exposure:
            gain = np.sqrt(image(x) / threshold)
            gain_slope = slope(x) / (2 * threshold * gain)
            n, dn = gain * s, gain * ds + gain_slope * s
        else:
            n, dn = s, ds
        if iteration == 0:
            noise_at_x0 = n.copy()
        step = (image(x) + n - threshold) / (slope(x) + dn)
        x = x - step
    assert np.max(np.abs(step)) < 1e-9
    # Adding n(x0)/I' leaves the mean unchanged, as n has zero mean,
    # and removes most of the sampling scatter.
    reduced = x - x0 + noise_at_x0 / I1
    return reduced.mean(), reduced.std() / np.sqrt(samples)


test_std = 0.05
short_length, long_length = np.sqrt(2) * blur, 12.0
expected_test = probability_shift(x0, test_std)
sim_short, err_short = simulated_shift(test_std, short_length)
sim_long, err_long = simulated_shift(test_std, long_length)
for value, error in ((sim_short, err_short), (sim_long, err_long)):
    assert error < 0.02 * abs(expected_test)
    assert abs(value - expected_test) < 4 * error
    assert abs(value / curvature_shift(x0, test_std**2) - 1) < 0.08

# Variance proportional to exposure: the extra term is needed
sim_signal, err_signal = simulated_shift(test_std, short_length, True)
formula_signal = (curvature_shift(x0, test_std**2)
                  + variance_gradient_shift(x0, test_std**2 * I1 / threshold))
assert abs(sim_signal - probability_shift(x0, test_std, True)) < 4 * err_signal
assert abs(sim_signal / formula_signal - 1) < 0.10
assert abs(sim_signal - curvature_shift(x0, test_std**2)) > 20 * err_signal

# Weak-noise limits, where higher orders are below the tolerances
assert abs(probability_shift(x0, 0.02) / curvature_shift(x0, 4e-4) - 1) < 0.006
weak_signal = (curvature_shift(x0, 1e-4)
               + variance_gradient_shift(x0, 1e-4 * I1 / threshold))
assert abs(probability_shift(x0, 0.01, True) / weak_signal - 1) < 0.01

# Inflection point and opposite curvature
inflection_shift = probability_shift(pitch / 4, noise_std)
convex_edge = pitch / 2 - x0
convex_shift = probability_shift(convex_edge, noise_std)
assert abs(inflection_shift) < 1e-8
assert convex_shift > 0 > probability_shift(x0, noise_std)
assert abs(convex_shift / curvature_shift(convex_edge, variance) - 1) < 0.15

# Higher derivatives of the inverse image X(T) = arccos((T - 1)/m)/k
u = (threshold - 1) / m
X3 = -(1 + 2 * u**2) / (1 - u**2) ** 2.5 / (k * m**3)
X4 = -(9 * u + 6 * u**3) / (1 - u**2) ** 3.5 / (k * m**4)
shift = curvature_shift(x0, variance)
fourth_order = variance**2 * X4 / 8
full_shift = probability_shift(x0, noise_std)
assert abs((shift + fourth_order) / full_shift - 1) < 0.05
fourth_test = test_std**4 * X4 / 8
assert abs((expected_test - curvature_shift(x0, test_std**2))
           / fourth_test - 1) < 0.10

# Skewed two-point noise: check the third-moment term
values = np.array([0.004, -0.002])
weights = np.array([1 / 3, 2 / 3])
assert abs(weights @ values) < 1e-15
skew_mean = weights @ (np.arccos((threshold - values - 1) / m) / k) - x0
skew_rest = skew_mean - curvature_shift(x0, weights @ values**2)
assert abs(skew_rest / (-X3 * (weights @ values**3) / 6) - 1) < 0.02

# Absorbed-photon noise after Gaussian blur (independent absorptions)
photon_energy = constants.h * constants.c / (wavelength_nm * 1e-9)
dose_si = dose_mj_cm2 * 1e-3 / 1e-4
absorbed_density = absorbed_fraction * dose_si * 1e-18 / photon_energy
blur_area = 4 * np.pi * blur**2
variance_modulation = optical_modulation * np.exp(-(k * blur) ** 2 / 4)
photon_variance = ((1 + variance_modulation * np.cos(k * x0))
                   / (absorbed_density * blur_area))
photon_gradient = (-variance_modulation * k * np.sin(k * x0)
                   / (absorbed_density * blur_area))


def kernel(x):
    return norm.pdf(x, scale=blur)


def optical_image(x):
    return 1 + optical_modulation * np.cos(k * x)


reach = 10 * blur
blurred = quad(lambda d: kernel(d) * optical_image(x0 - d), -reach, reach)[0]
assert abs(blurred - threshold) < 1e-8
square_y = quad(lambda d: kernel(d) ** 2, -reach, reach)[0]


def photon_variance_numeric(x):
    across = quad(lambda d: kernel(d) ** 2 * optical_image(x - d),
                  -reach, reach, epsabs=1e-12)[0]
    return across * square_y / absorbed_density


assert abs(photon_variance_numeric(x0) / photon_variance - 1) < 1e-6
numeric_gradient = (photon_variance_numeric(x0 + 0.01)
                    - photon_variance_numeric(x0 - 0.01)) / 0.02
assert abs(numeric_gradient / photon_gradient - 1) < 1e-4
cube_y = quad(lambda d: kernel(d) ** 3, -reach, reach)[0]
assert abs(cube_y**2 / square_y**4 - 4 / 3) < 1e-6

photon_extra = variance_gradient_shift(x0, photon_gradient)
all_signal_extra = variance_gradient_shift(x0, variance * I1 / threshold)
# Leading skewness term if all noise were blurred counting noise, with the
# third moment held at its edge value. Letting it follow the exposure and
# keeping higher orders gives roughly twice this shift.
third_moment = (4 / 3) * variance**2 / threshold
skew_shift = -X3 * third_moment / 6
closure_probability = norm.cdf((threshold - image(0)) / noise_std)
edge_rms = noise_std / abs(I1)
sections = (edge_rms / shift) ** 2
dose_edge = brentq(lambda x: 1.01 * image(x) - threshold, x0 - 2, x0 + 2)

print(f"pitch: {pitch:.1f} nm")
print(f"nominal space width: {2 * x0:.1f} nm")
print(f"edge position x0: {x0:.1f} nm")
print(f"optical modulation: {optical_modulation:.2f}")
print(f"Gaussian blur: {blur:.1f} nm")
print(f"wave number k: {k:.5f} 1/nm")
print(f"blurred modulation m: {m:.4f}")
print(f"threshold T / mean exposure: {threshold:.4f}")
print(f"slope I': {I1:.5f} 1/nm")
print(f"curvature I'': {I2:.6f} 1/nm^2")
print(f"noise std / mean exposure: {noise_std:.3f}")
print(f"noise variance v: {variance:.4f}")
print(f"rms edge displacement: {edge_rms:.3f} nm")
print(f"three times rms displacement: {3 * edge_rms:.2f} nm")
print(f"mean edge shift, second order: {shift:.5f} nm")
print(f"mean width change, second order: {2 * shift:.5f} nm")
print(f"same width change: {2000 * shift:.1f} pm")
print(f"mean edge shift, probability integral: {full_shift:.5f} nm")
print(f"fourth-order term: {fourth_order:.5f} nm")
print(f"sections for standard error = shift: {sections:.0f}")
print(f"curvature parameter std*|I''|/I'^2: {noise_std*abs(I2)/I1**2:.4f}")
print(f"noise correlation length: {short_length:.2f} nm")
print(f"rms n' / |I'|: {noise_std / short_length / abs(I1):.3f}")
print(f"probability centre is below T: {closure_probability:.1e}")
print(f"skewness shift, counting estimate: {skew_shift:.5f} nm")
print(f"wavelength: {wavelength_nm:.1f} nm")
print(f"photon energy: {photon_energy / constants.e:.2f} eV")
print(f"mean dose: {dose_mj_cm2:.1f} mJ/cm2")
print(f"absorbed fraction: {absorbed_fraction:.2f}")
print(f"absorbed photons per area: {absorbed_density:.3f} 1/nm^2")
print(f"blur averaging area: {blur_area:.1f} nm^2")
print(f"photon variance at edge: {photon_variance:.6f}")
print(f"photon share of v: {100 * photon_variance / variance:.1f} %")
print(f"extra shift, photon part: {photon_extra:.5f} nm")
print(f"extra shift, all v follows I: {all_signal_extra:.5f} nm")
print(f"second-order total shift, all v follows I: {shift + all_signal_extra:.5f} nm")
print(f"edge move for +1 % dose: {dose_edge - x0:.4f} nm")
print(f"convex test edge position: {convex_edge:.1f} nm")
print(f"convex edge shift, integral: {convex_shift:.5f} nm")
print(f"path remainder ratio, noise halved: {remainder_ratio:.3f}")
print(f"simulation noise std: {test_std:.3f}")
print(f"simulation paths per case: {samples}")
print(f"second-order shift there: {curvature_shift(x0, test_std**2):.5f} nm")
print(f"probability integral there: {expected_test:.5f} nm")
print(f"simulated, length {short_length:.2f} nm: {sim_short:.5f} nm")
print(f"  standard error: {err_short:.5f} nm")
print(f"simulated, length {long_length:.2f} nm: {sim_long:.5f} nm")
print(f"  standard error: {err_long:.5f} nm")
print(f"simulated, v follows I: {sim_signal:.5f} nm")
print(f"  standard error: {err_signal:.5f} nm")
print(f"  second-order formula: {formula_signal:.5f} nm")
print("finished without a failed check")
```

Printed output:

```
pitch: 32.0 nm
nominal space width: 12.0 nm
edge position x0: 6.0 nm
optical modulation: 0.90
Gaussian blur: 4.0 nm
wave number k: 0.19635 1/nm
blurred modulation m: 0.6611
threshold T / mean exposure: 1.2530
slope I': -0.11993 1/nm
curvature I'': -0.009754 1/nm^2
noise std / mean exposure: 0.100
noise variance v: 0.0100
rms edge displacement: 0.834 nm
three times rms displacement: 2.50 nm
mean edge shift, second order: -0.02827 nm
mean width change, second order: -0.05654 nm
same width change: -56.5 pm
mean edge shift, probability integral: -0.03101 nm
fourth-order term: -0.00219 nm
sections for standard error = shift: 870
curvature parameter std*|I''|/I'^2: 0.0678
noise correlation length: 5.66 nm
rms n' / |I'|: 0.147
probability centre is below T: 2.2e-05
skewness shift, counting estimate: 0.00060 nm
wavelength: 13.5 nm
photon energy: 91.84 eV
mean dose: 30.0 mJ/cm2
absorbed fraction: 0.20
absorbed photons per area: 4.078 1/nm^2
blur averaging area: 201.1 nm^2
photon variance at edge: 0.001580
photon share of v: 15.8 %
extra shift, photon part: -0.00593 nm
extra shift, all v follows I: -0.03327 nm
second-order total shift, all v follows I: -0.06154 nm
edge move for +1 % dose: 0.1030 nm
convex test edge position: 10.0 nm
convex edge shift, integral: 0.03101 nm
path remainder ratio, noise halved: 7.991
simulation noise std: 0.050
simulation paths per case: 200000
second-order shift there: -0.00707 nm
probability integral there: -0.00721 nm
simulated, length 5.66 nm: -0.00710 nm
  standard error: 0.00007 nm
simulated, length 12.00 nm: -0.00718 nm
  standard error: 0.00004 nm
simulated, v follows I: -0.01563 nm
  standard error: 0.00009 nm
  second-order formula: -0.01539 nm
finished without a failed check
```
